# Estimating the dilute oxygen-vacancy concentration in HfO2 at 1000 K: a program that tests the result

```python
# Result under test: neutral, independent oxygen vacancies in HfO2 have
# concentration n = N_O exp(-E_f/kT), about 5.4e17 cm^-3 for 1.0 eV, 1000 K.
# E_f: formation free energy without site-choice entropy (eV)
# N_O: oxygen-site density (cm^-3); kT: thermal energy (eV)
# r: exp((defect level - Fermi level)/kT), which governs ionization
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

k_eV = const.k / const.e
E_f = 1.0
T = 1000.0
kT = k_eV * T
cell_nm3 = 0.135
N_O = 8 / cell_nm3 * 1e21
N_Hf = N_O / 2
x = np.exp(-E_f / kT)
n_vac = N_O * x
assert abs(n_vac / 5.4e17 - 1) < 0.01


def dilute(energy, temperature, sites=N_O):
    return sites * np.exp(-energy / (k_eV * temperature))


# Every configuration of a small lattice, at a cost of only one kT,
# where the dilute formula must fail but the full occupancy must hold.
sites_small = 10
weight_sum = 0.0
vacancy_sum = 0.0
for state in product((0, 1), repeat=sites_small):
    count = sum(state)
    weight = np.exp(-count)
    weight_sum += weight
    vacancy_sum += count * weight
fraction_small = vacancy_sum / weight_sum / sites_small
assert abs(fraction_small - 1 / (np.e + 1)) < 1e-12
assert np.exp(-1) / fraction_small > 1.3

# Explicit sum over vacancy numbers on a large lattice at the real cost.
sites_large = 10**8
steps = np.arange(3000)
log_ratios = np.log((sites_large - steps) / (steps + 1)) - E_f / kT
log_weights = np.concatenate(([0.0], np.cumsum(log_ratios)))
weights = np.exp(log_weights - log_weights.max())
weights /= weights.sum()
numbers = np.arange(len(weights))
mean_number = np.sum(numbers * weights)
variance = np.sum((numbers - mean_number)**2 * weights)
full_number = sites_large / (np.exp(E_f / kT) + 1)
assert abs(mean_number / full_number - 1) < 1e-8
assert abs(numbers[np.argmax(weights)] - full_number) <= 1
assert abs(mean_number / (sites_large * x) - 1) < 2e-5
assert abs(variance / mean_number - 1) < 1e-4  # Poisson spread


# Temperature sensitivity from the full occupancy by finite difference.
def log_occupancy(temperature):
    return -np.log(np.exp(E_f / (k_eV * temperature)) + 1)


slope = (log_occupancy(T + 0.1) - log_occupancy(T - 0.1)) / 0.2
assert abs(slope / (E_f / (kT * T)) - 1) < 1e-4

# Ionization in a thick crystal that is neutral inside: two independent
# electrons in a level of given depth. In a thin film the electrodes can
# change the vacancy total strongly, so these results don't carry over.
depth = 2.0
gap = 5.6
N_band = 2 * (2*np.pi*const.m_e*const.k*T / const.h**2)**1.5 * 1e-6


def carriers(r):
    electrons = N_band * np.exp(-depth / kT) / r
    holes = N_band * np.exp(-(gap - depth) / kT) * r
    return electrons, holes


def net_charge(log_r, acceptors):
    r = np.exp(log_r)
    electrons, holes = carriers(r)
    return 2*r*(1 + r)*n_vac + holes - electrons - acceptors


r_undoped = np.exp(brentq(net_charge, -25, 20, args=(0.0,), xtol=1e-12))
acceptors = 0.01 * N_Hf
r_doped = np.exp(brentq(net_charge, -25, 20, args=(acceptors,), xtol=1e-12))
r_closed = (np.sqrt(1 + 2 * acceptors / n_vac) - 1) / 2
assert abs(r_doped / r_closed - 1) < 1e-6
total_undoped = n_vac * (1 + r_undoped)**2
total_doped = n_vac * (1 + r_doped)**2
electrons_undoped = carriers(r_undoped)[0]

# Enumerate the electron states; the neutral defect has weight one.
for r in (r_undoped, r_doped):
    total_weight = 0.0
    charge_weight = 0.0
    for spin_up, spin_down in product((0, 1), repeat=2):
        charge = 2 - spin_up - spin_down
        weight = np.exp(charge * np.log(r))
        total_weight += weight
        charge_weight += charge * weight
    assert abs(total_weight / (1 + r)**2 - 1) < 1e-12
    assert abs(charge_weight / (2*r*(1 + r)) - 1) < 1e-12
    filled = 1 / (1 + r)  # Fermi occupation of each spin state
    assert abs(charge_weight / total_weight / (2*(1 - filled)) - 1) < 1e-9

# Conduction electrons from the density of states and Fermi statistics.
fermi_below_band = depth + kT * np.log(r_undoped)
kT_joule = const.k * T
dos_factor = (2*const.m_e / const.hbar**2)**1.5 / (2*np.pi**2)
scaled_integral = quad(
    lambda u: 2*u*u / (np.exp(u*u) + np.exp(-fermi_below_band / kT)),
    0, 8, epsabs=1e-12)[0]
n_quadrature = (dos_factor * kT_joule**1.5 * scaled_integral
                * np.exp(-fermi_below_band / kT) * 1e-6)
assert abs(n_quadrature / electrons_undoped - 1) < 1e-4

# Sizes for a small memory capacitor.
side_nm = 50.0
thickness_nm = 10.0
volume_cm3 = side_nm**2 * thickness_nm * 1e-21
device_number = n_vac * volume_cm3
spacing_nm = n_vac**(-1/3) * 1e7
sheet_uC = 2 * const.e * n_vac * thickness_nm * 1e-7 * 1e6
polarization_uC = 20.0
n_300 = dilute(E_f, 300.0)
# Which effects are small or large: ionization in the thick crystal, then
# sheet charge and number at 300 K for the simple estimate n_vac only.
assert total_undoped / n_vac - 1 < 0.01
assert total_doped / n_vac > 100
assert sheet_uC / polarization_uC < 0.02
assert n_300 * volume_cm3 < 1e-6

print(f"Formation energy: {E_f:.1f} eV")
print(f"Temperature: {T:.0f} K")
print(f"Cell volume, rough: {cell_nm3:.3f} nm3")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"E_f/kT: {E_f/kT:.3f} (no unit)")
print(f"Boltzmann factor x: {x:.3e} (no unit)")
print(f"Oxygen-site density: {N_O:.3e} cm^-3")
print(f"Hf-site density: {N_Hf:.3e} cm^-3")
print(f"Vacancy concentration: {n_vac:.3e} cm^-3")
print(f"Same concentration: {n_vac*1e6:.3e} m^-3")
print(f"Oxygen sites per vacancy: {1/x:.3e} (no unit)")
print(f"Relative excess of dilute formula: {x:.2e} (no unit)")
print(f"Large-lattice test, sites: {sites_large:.0e}")
print(f"Large-lattice test, summed mean: {mean_number:.3f} vacancies")
print(f"Large-lattice test, dilute formula: {sites_large*x:.3f} vacancies")
print(f"Small-lattice test at E_f=kT, fraction: {fraction_small:.4f}")
print(f"Small-lattice test, dilute formula: {np.exp(-1):.4f}")
print(f"Length scale n^(-1/3): {spacing_nm:.1f} nm")
print(f"Capacitor side: {side_nm:.0f} nm")
print(f"Capacitor thickness: {thickness_nm:.0f} nm")
print(f"Capacitor volume: {volume_cm3:.2e} cm3")
print(f"Mean number in capacitor: {device_number:.1f} vacancies")
print(f"Random spread of number: {np.sqrt(device_number):.1f} vacancies")
print(f"Relative spread: {100/np.sqrt(device_number):.0f} %")
for volume in (0.133, 0.138):
    value = dilute(E_f, T, 8 / volume * 1e21)
    print(f"Concentration for cell {volume:.3f} nm3: {value:.2e} cm^-3")
for energy in (0.9, 1.1, 6.0):
    print(f"Concentration for E_f {energy:.1f} eV: "
          f"{dilute(energy, T):.2e} cm^-3")
print(f"Factor for a 0.1 eV change: {np.exp(0.1/kT):.2f} (no unit)")
print(f"d ln n/dT at 1000 K: {slope:.5f} K^-1")
print(f"Rise of n for 10 K: {100*(dilute(E_f,T+10)/n_vac-1):.1f} %")
print(f"Factor for formation entropy 2k: {np.exp(2):.2f} (no unit)")
print(f"Concentration with entropy 2k: {n_vac*np.exp(2):.2e} cm^-3")
print(f"Equilibrium concentration at 300 K: {n_300:.2e} cm^-3")
print(f"Mean number in capacitor at 300 K: {n_300*volume_cm3:.1e}")
print(f"Level depth, rough: {depth:.1f} eV")
print(f"Band gap, rough: {gap:.1f} eV")
print(f"Effective band density at 1000 K: {N_band:.2e} cm^-3")
print(f"Undoped r: {r_undoped:.2e} (no unit)")
print(f"Undoped electron density: {electrons_undoped:.2e} cm^-3")
print(f"Undoped rise by ionization: {100*(total_undoped/n_vac-1):.3f} %")
print(f"Acceptor density, 1 % of Hf sites: {acceptors:.2e} cm^-3")
print(f"Doped r: {r_doped:.2f} (no unit)")
print(f"Doped total vacancies: {total_doped:.2e} cm^-3")
print(f"Doped total over simple estimate: {total_doped/n_vac:.0f} (no unit)")
print(f"Sheet charge if all doubly charged: {sheet_uC:.3f} uC/cm2")
print(f"Remanent polarization, rough: {polarization_uC:.0f} uC/cm2")
print(f"Sheet charge share: {100*sheet_uC/polarization_uC:.2f} %")
print("every check passed")
```

Printed output:

```
Formation energy: 1.0 eV
Temperature: 1000 K
Cell volume, rough: 0.135 nm3
Thermal energy kT: 0.08617 eV
E_f/kT: 11.605 (no unit)
Boltzmann factor x: 9.125e-06 (no unit)
Oxygen-site density: 5.926e+22 cm^-3
Hf-site density: 2.963e+22 cm^-3
Vacancy concentration: 5.407e+17 cm^-3
Same concentration: 5.407e+23 m^-3
Oxygen sites per vacancy: 1.096e+05 (no unit)
Relative excess of dilute formula: 9.12e-06 (no unit)
Large-lattice test, sites: 1e+08
Large-lattice test, summed mean: 912.468 vacancies
Large-lattice test, dilute formula: 912.477 vacancies
Small-lattice test at E_f=kT, fraction: 0.2689
Small-lattice test, dilute formula: 0.3679
Length scale n^(-1/3): 12.3 nm
Capacitor side: 50 nm
Capacitor thickness: 10 nm
Capacitor volume: 2.50e-17 cm3
Mean number in capacitor: 13.5 vacancies
Random spread of number: 3.7 vacancies
Relative spread: 27 %
Concentration for cell 0.133 nm3: 5.49e+17 cm^-3
Concentration for cell 0.138 nm3: 5.29e+17 cm^-3
Concentration for E_f 0.9 eV: 1.73e+18 cm^-3
Concentration for E_f 1.1 eV: 1.69e+17 cm^-3
Concentration for E_f 6.0 eV: 3.42e-08 cm^-3
Factor for a 0.1 eV change: 3.19 (no unit)
d ln n/dT at 1000 K: 0.01160 K^-1
Rise of n for 10 K: 12.2 %
Factor for formation entropy 2k: 7.39 (no unit)
Concentration with entropy 2k: 4.00e+18 cm^-3
Equilibrium concentration at 300 K: 9.41e+05 cm^-3
Mean number in capacitor at 300 K: 2.4e-11
Level depth, rough: 2.0 eV
Band gap, rough: 5.6 eV
Effective band density at 1000 K: 1.53e+20 cm^-3
Undoped r: 1.08e-04 (no unit)
Undoped electron density: 1.17e+14 cm^-3
Undoped rise by ionization: 0.022 %
Acceptor density, 1 % of Hf sites: 2.96e+20 cm^-3
Doped r: 16.06 (no unit)
Doped total vacancies: 1.57e+20 cm^-3
Doped total over simple estimate: 291 (no unit)
Sheet charge if all doubly charged: 0.173 uC/cm2
Remanent polarization, rough: 20 uC/cm2
Sheet charge share: 0.87 %
every check passed
```
